# Thermal roughness of free 180 degree walls: tension and dipolar stiffness: a program that tests the result

```python
"""Thermal displacement of a free 180 degree ferroelectric wall.

Result under test: with tension s and dipolar modulus D = 2 P^2/(eps0 eps),
the stiffness of a ripple (qy, qz) is K = s q^2 + D qz^2/q, and
    <u^2> = kT/(pi s) * asinh(sqrt(cutoff*s/D))   (infinite insulating wall),
whereas K = s q^2 alone gives kT/(2 pi s) * ln(L/a).
The wall normal is x, the polarization P lies along z, u is the displacement
along x, and q is the in-plane wave vector. Reduced units in the tests:
length s/D, mean-square displacement kT/s. Example units: nm and eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import gamma

PI = np.pi


def panel_rule(start, stop, panels, order=20):
    """Composite Gauss-Legendre nodes and weights."""
    x, w = np.polynomial.legendre.leggauss(order)
    edges = np.linspace(start, stop, panels + 1)
    half = np.diff(edges)[:, None] / 2
    middle = (edges[:-1, None] + edges[1:, None]) / 2
    return (middle + half * x).ravel(), (half * w).ravel()


# --- Electrostatic energy of a truly displaced, charged wall -------------
def ripple_energy(theta, eps_ratio, amplitude):
    """Energy per area for q = P = eps_a = 1, from the 3D charge density."""
    n = 128
    t = 2 * PI * np.arange(n) / n
    u = amplitude * np.cos(t)
    charge = -2 * np.cos(theta) * amplitude * np.sin(t)
    harmonic = np.fft.fftfreq(n) * n
    kappa = np.sqrt(np.sin(theta)**2 + eps_ratio * np.cos(theta)**2)
    count = 400
    angle = -PI / 2 + PI * (np.arange(count) + 0.5) / count
    kx = kappa * np.tan(angle)
    rho = np.fft.fft(charge * np.exp(-1j * kx[:, None] * u), axis=1) / n
    density = np.sum(np.abs(rho)**2
                     / (kx[:, None]**2 + (harmonic * kappa)**2), axis=1)
    return 0.5 * np.sum(density * kappa / np.cos(angle)**2) \
        * (PI / count) / (2 * PI)


worst_kernel = 0.0
for theta in (0.0, 0.6, 1.2):
    for eps_ratio in (0.5, 1.0, 3.0):
        amp = 0.02
        kappa = np.sqrt(np.sin(theta)**2 + eps_ratio * np.cos(theta)**2)
        stiffness = 2 * np.cos(theta)**2 / kappa
        predicted = stiffness * amp**2 / 4
        error = abs(ripple_energy(theta, eps_ratio, amp) / predicted - 1)
        worst_kernel = max(worst_kernel, error)
assert worst_kernel < 2e-3  # finite amplitude and finite kx grid


# --- Explicit sums over the modes of periodic walls ----------------------
def box_sum(ly, lz, dipole, cutoff=2.0):
    """Mean-square displacement of an ly x lz wall without its q=0 mode."""
    nz = np.arange(int(cutoff * lz / (2 * PI)) + 1)
    qz = 2 * PI * nz / lz
    weight = np.where(nz == 0, 1.0, 2.0)
    total = 0.0
    for ny in range(int(cutoff * ly / (2 * PI)) + 1):
        q2 = (2 * PI * ny / ly)**2 + qz**2
        keep = (q2 > 0) & (q2 <= cutoff**2)
        k = q2[keep] + dipole * qz[keep]**2 / np.sqrt(q2[keep])
        total += (1 if ny == 0 else 2) * np.sum(weight[keep] / k)
    return total / (ly * lz)


tension_gain = box_sum(800, 800, 0) - box_sum(400, 400, 0)
assert abs(tension_gain - np.log(2) / (2 * PI)) < 1e-3

bulk = np.arcsinh(np.sqrt(2.0)) / PI
box_small = box_sum(200, 200**1.5, 1)
box_large = box_sum(800, 800**1.5, 1)
# The leading size error falls as ly^(-1/2): remove it by extrapolation.
box_limit = 2 * box_large - box_small
assert abs(box_limit - bulk) < 5e-3  # remaining error of order ln(ly)/ly
assert abs(box_large - bulk) < abs(box_small - bulk)

# At fixed lz, ripples uniform along z give linear growth with ly.
shape_gain = box_sum(800, 100, 1) - box_sum(400, 100, 1)
assert abs(shape_gain - 400 / (12 * 100)) < 2e-3

# --- Correlations of the infinite wall ------------------------------------
# phi is the angle of q from the y axis; the map to psi flattens the peak.
t, wt = panel_rule(0, np.sqrt(2.0), 150)
q = (t**2)[:, None]
n_psi = 1500
psi = (np.arange(n_psi) + 0.5) * (PI / 2) / n_psi
phi = np.arctan(np.sqrt(q / (1 + q)) * np.tan(psi))
radial = 2 * wt / np.sqrt(1 + t**2)


def correlation(y, z):
    """Correlation along one axis (y or z zero), in units of kT/s."""
    wave = np.cos(q * (y * np.cos(phi) + z * np.sin(phi)))
    return np.sum(radial * wave.mean(axis=1)) / (2 * PI)


distance = 1000.0
corr_y = correlation(distance, 0)
corr_z = correlation(0, distance)
law_y = 1 / (2 * np.sqrt(2 * PI * distance))
law_z = gamma(1 / 3) / (3 * PI) * distance**(-1 / 3)
# Next terms: under 3 percent along y, far less along z at this distance.
assert abs(corr_y / law_y - 1) < 0.05
assert abs(corr_z / law_z - 1) < 0.05


# --- Angular integral; weak tension; screening ----------------------------
def angular_width(kt, s, d, cutoff, eps_ratio=1.0):
    """Mean-square displacement from the angle integral, phi from y axis."""
    def f(a):
        g = np.sin(a)**2 / np.sqrt(np.cos(a)**2 + eps_ratio * np.sin(a)**2)
        return np.log1p(s * cutoff / (d * g))
    split = 0.05
    value = quad(f, 0, split, limit=200)[0] \
        + quad(f, split, PI / 2, limit=200)[0]
    return kt * 4 * value / (4 * PI**2 * s)


weak_ratio = angular_width(1, 1e-4, 1, 1) / angular_width(1, 4e-4, 1, 1)
assert abs(weak_ratio - 2) < 2e-3  # halving law: width ~ 1/sqrt(tension)

screen = 50.0
theta = 2 * PI * np.arange(2000) / 2000
log_q, w_log = panel_rule(np.log(1e-5), np.log(1e-4), 2)
inner = 1 + np.cos(theta)**2 / np.sqrt(
    np.exp(2 * log_q)[:, None] + screen**-2)
decade = np.sum(w_log * np.mean(1 / inner, axis=1)) / (2 * PI)
decade_law = np.log(10) / (2 * PI * np.sqrt(1 + screen))
assert abs(decade / decade_law - 1) < 1e-3

# --- Worked example, nm and eV --------------------------------------------
temperature = 300.0
p_uc = 50.0
eps_r = 50.0
s = 0.30
a = 1.0
kt = sc.k * temperature / sc.e
d_si = 2 * (p_uc * 1e-2)**2 / (sc.epsilon_0 * eps_r)
d = d_si * 1e-27 / sc.e
cut = PI / a
ell = s / d


def wall_width(cutoff, lower=0.0):
    return kt / (PI * s) * (np.arcsinh(np.sqrt(cutoff * ell))
                            - np.arcsinh(np.sqrt(lower * ell)))


width = wall_width(cut)
assert abs(angular_width(kt, s, d, cut) / width - 1) < 1e-6
sizes = {"1 um": 1e3, "1 mm": 1e6}

# Neglected effects for the same numbers.
shape_term = kt / (12 * s)
width_aniso = angular_width(kt, s, d, cut, 0.8)
carriers_cm3 = 1e14
debye = 1e9 * np.sqrt(eps_r * sc.epsilon_0 * sc.k * temperature
                      / (carriers_cm3 * 1e6 * sc.e**2))


def screening_excess(log_wave):
    wave = np.exp(log_wave)
    screened = np.sqrt(wave**2 + debye**-2)
    return 1 / np.sqrt(s * (s + d / screened)) \
        - 1 / np.sqrt(s * (s + d / wave))


screen_gain = kt / (2 * PI) * quad(
    screening_excess, np.log(PI / 1e6), np.log(cut), limit=300)[0]

barrier, period = 0.006, 0.5
pin = 2 * PI**2 * barrier / period**2


def pinned_width(dipole):
    def f(wave):
        base = s * wave**2 + pin
        return wave / np.sqrt(base * (base + dipole * wave))
    return kt / (2 * PI) * quad(f, 0, cut, limit=200)[0]


pinned_dipolar, pinned_tension = pinned_width(d), pinned_width(0.0)
qq, wq = panel_rule(0, cut, 20)
ang, wa = panel_rule(0, PI / 2, 60)
denominator = s * qq[:, None] + d * np.sin(ang)**2
weight2 = wq[:, None] * wa * 4 * kt / (4 * PI**2) * qq[:, None]**2
slope_y = np.sqrt(np.sum(weight2 * np.cos(ang)**2 / denominator))
slope_z = np.sqrt(np.sum(weight2 * np.sin(ang)**2 / denominator))
phonon = 0.025
x_half = phonon / (2 * kt)
quantum_factor = x_half / np.tanh(x_half)

print("TESTS (reduced units: length s/D, displacement^2 kT/s)")
print(f"largest relative error of dipolar stiffness: {worst_kernel:.1e}")
print(f"tension wall, gain per doubling, mode sum: {tension_gain:.4f}")
print(f"tension wall, gain per doubling, ln2/(2 pi): {np.log(2)/(2*PI):.4f}")
print(f"dipolar wall, mode sum, Ly=200, Lz=Ly^1.5: {box_small:.4f}")
print(f"dipolar wall, mode sum, Ly=800, Lz=Ly^1.5: {box_large:.4f}")
print(f"dipolar wall, extrapolated mode sum: {box_limit:.4f}")
print(f"dipolar wall, closed form, cutoff 2: {bulk:.4f}")
print(f"gain for Ly 400 to 800 at Lz=100, mode sum: {shape_gain:.4f}")
print(f"same gain from Ly/(12 Lz): {400/1200:.4f}")
print(f"correlation at y=1000, integral and law: {corr_y:.5f} {law_y:.5f}")
print(f"correlation at z=1000, integral and law: {corr_z:.5f} {law_z:.5f}")
print(f"width ratio when weak tension is quartered: {weak_ratio:.4f}")
print(f"screened wall (length 50), gain per decade: {decade:.5f}")
print(f"screened wall, predicted gain per decade: {decade_law:.5f}")
print("EXAMPLE (round parameters, rough lithium tantalate regime)")
print(f"temperature: {temperature:.0f} K; kT: {kt:.5f} eV")
print(f"polarization: {p_uc:.0f} uC/cm2; relative permittivity: {eps_r:.0f}")
print(f"tension: {s:.2f} eV/nm2 = {s*sc.e*1e21:.1f} mJ/m2")
print(f"cutoff length a: {a:.1f} nm; cutoff wave number: {cut:.4f} 1/nm")
print(f"dipolar modulus D: {d:.3f} eV/nm3")
print(f"dipolar length s/D: {ell:.4f} nm; cutoff*s/D: {cut*ell:.4f}")
print(f"dipolar wall, infinite, <u^2>: {width:.5f} nm2")
print(f"dipolar wall, infinite, rms: {np.sqrt(width):.4f} nm")
for name, size in sizes.items():
    log_width = kt / (2 * PI * s) * np.log(size / a)
    cut_width = wall_width(cut, PI / size)
    print(f"L={name}: tension-only <u^2>: {log_width:.5f} nm2, "
          f"rms {np.sqrt(log_width):.4f} nm")
    print(f"L={name}: dipolar <u^2>, q > pi/L: {cut_width:.5f} nm2")
print("NEGLECTED EFFECTS")
print(f"very large square periodic wall, added <u^2>: {shape_term:.5f} nm2")
print(f"rms with that term: {np.sqrt(width+shape_term):.4f} nm")
print(f"<u^2> if eps_c/eps_a = 0.8: {width_aniso:.5f} nm2")
print(f"<u^2> if cutoff length is 0.5 nm: {wall_width(2*cut):.5f} nm2")
print(f"carriers: {carriers_cm3:.0e} cm^-3; Debye length: {debye:.0f} nm")
print(f"screening, added <u^2> at L=1 mm: {screen_gain:.2e} nm2")
print(f"lattice barrier: {barrier:.3f} eV/nm2; period: {period:.1f} nm")
print(f"pinning curvature: {pin:.3f} eV/nm4")
print(f"lattice-pinned dipolar <u^2>, harmonic: {pinned_dipolar:.5f} nm2")
print(f"lattice-pinned tension-only <u^2>, harmonic: {pinned_tension:.5f} nm2")
print(f"rms slope along y: {slope_y:.3f}; along z: {slope_z:.3f}")
print(f"quantum factor for a {1e3*phonon:.0f} meV mode: {quantum_factor:.3f}")
print("done: every assertion held")
```

It prints:

```
TESTS (reduced units: length s/D, displacement^2 kT/s)
largest relative error of dipolar stiffness: 3.0e-04
tension wall, gain per doubling, mode sum: 0.1103
tension wall, gain per doubling, ln2/(2 pi): 0.1103
dipolar wall, mode sum, Ly=200, Lz=Ly^1.5: 0.3266
dipolar wall, mode sum, Ly=800, Lz=Ly^1.5: 0.3452
dipolar wall, extrapolated mode sum: 0.3639
dipolar wall, closed form, cutoff 2: 0.3649
gain for Ly 400 to 800 at Lz=100, mode sum: 0.3333
same gain from Ly/(12 Lz): 0.3333
correlation at y=1000, integral and law: 0.00647 0.00631
correlation at z=1000, integral and law: 0.02845 0.02842
width ratio when weak tension is quartered: 2.0001
screened wall (length 50), gain per decade: 0.05132
screened wall, predicted gain per decade: 0.05132
EXAMPLE (round parameters, rough lithium tantalate regime)
temperature: 300 K; kT: 0.02585 eV
polarization: 50 uC/cm2; relative permittivity: 50
tension: 0.30 eV/nm2 = 48.1 mJ/m2
cutoff length a: 1.0 nm; cutoff wave number: 3.1416 1/nm
dipolar modulus D: 7.049 eV/nm3
dipolar length s/D: 0.0426 nm; cutoff*s/D: 0.1337
dipolar wall, infinite, <u^2>: 0.00982 nm2
dipolar wall, infinite, rms: 0.0991 nm
L=1 um: tension-only <u^2>: 0.09474 nm2, rms 0.3078 nm
L=1 um: dipolar <u^2>, q > pi/L: 0.00950 nm2
L=1 mm: tension-only <u^2>: 0.18948 nm2, rms 0.4353 nm
L=1 mm: dipolar <u^2>, q > pi/L: 0.00981 nm2
NEGLECTED EFFECTS
very large square periodic wall, added <u^2>: 0.00718 nm2
rms with that term: 0.1304 nm
<u^2> if eps_c/eps_a = 0.8: 0.00969 nm2
<u^2> if cutoff length is 0.5 nm: 0.01362 nm2
carriers: 1e+14 cm^-3; Debye length: 845 nm
screening, added <u^2> at L=1 mm: 4.17e-04 nm2
lattice barrier: 0.006 eV/nm2; period: 0.5 nm
pinning curvature: 0.474 eV/nm4
lattice-pinned dipolar <u^2>, harmonic: 0.00460 nm2
lattice-pinned tension-only <u^2>, harmonic: 0.01358 nm2
rms slope along y: 0.121; along z: 0.065
quantum factor for a 25 meV mode: 1.077
done: every assertion held
```
